# Why barium titanate ceramics have a permittivity maximum near micrometre grain size: test program

```python
"""Grain-size maximum of the permittivity of BaTiO3 ceramics.

Result under test: chi = D^2 / (eps0*w*(k + kappa)), w = sqrt(w0*g), has a
maximum in grain size g where kappa/k = 1/(2p-1), p = -dln(kappa)/dln(g).
D: polarization jump across a 90-degree wall; w: domain width; k: bulk
restoring stiffness per wall area; kappa: extra stiffness from pinned ends.
Mean grain shear is free unless the clamp fraction is nonzero.
All internal quantities are in SI units.
"""
from dataclasses import dataclass, replace
import numpy as np
from scipy.constants import epsilon_0 as eps0
from scipy.integrate import quad
from scipy.linalg import circulant
from scipy.optimize import brentq, minimize_scalar
from scipy.special import zeta


@dataclass(frozen=True)
class Ceramic:
    polarization: float = 0.26
    strain: float = 0.010
    shear_modulus: float = 45e9
    poisson: float = 0.30
    wall_energy: float = 0.010
    wall_thickness: float = 5e-9
    k: float = 2e13
    eps_i: float = 2000.0
    clamp: float = 0.0       # fraction of full elastic grain clamping
    side_pins: bool = False  # also pin edges on the two side faces
    charge: float = 1.0      # switch for bound-charge cost of bowing
    misfit: float = 1.0      # switch for elastic cost of bowing


FACE = 7 * zeta(3) / (4 * np.pi**3)
UM = 1e-6


def jump(c):
    return np.sqrt(2) * c.polarization


def width_length(c):
    elastic = c.shear_modulus * c.strain**2
    return c.wall_energy / (2 * FACE * elastic * (1 + 1 / (1 - c.poisson)))


def width(c, g):
    return np.sqrt(width_length(c) * g)


def charge_kernel(q, w):
    return q / (2 * np.tanh(q * w / 2))


def slip_kernel(q, w):
    x = np.minimum(q * w / 2, 300.0)
    return q / 2 * (1 / np.tanh(x) - x / np.sinh(x)**2)


def wall_stiffness(c, q, w, side=False):
    elastic = 4 * c.shear_modulus * c.strain**2 * c.misfit
    result = c.k + c.wall_energy * q**2
    if side:
        return result + elastic * charge_kernel(q, w)
    result = result + c.charge * jump(c)**2 * charge_kernel(q, w) / (eps0 * c.eps_i)
    return result + elastic * slip_kernel(q, w) / (1 - c.poisson)


def pinning(c, g, w=None, side=False):
    w = width(c, g) if w is None else w
    count = int(np.ceil(6 * g / (2 * np.pi * c.wall_thickness))) + 5
    q = 2 * np.pi * np.arange(1, count + 1) / g
    weight = np.exp(-(q * c.wall_thickness)**2)
    return 1 / (2 * np.sum(weight / wall_stiffness(c, q, w, side)))


def clamp_factor(nu):
    return 2 * (1 - 2 * (4 - 5 * nu) / (15 * (1 - nu)))


def chi(c, g, w=None):
    w = width(c, g) if w is None else w
    total = c.k + pinning(c, g, w)
    if c.side_pins:
        total += pinning(c, g, w, side=True)
    total += (c.clamp * 2 * clamp_factor(c.poisson)
              * c.shear_modulus * c.strain**2 / w)
    return jump(c)**2 / (eps0 * w * total)


def average(eps_i, wall_chi):
    return (eps_i + np.sqrt(eps_i**2 + 8 * eps_i * (eps_i + wall_chi))) / 4


def permittivity(c, g):
    return average(c.eps_i, chi(c, g))


def peak_of(function, low=0.02 * UM, high=20 * UM):
    found = minimize_scalar(lambda z: -function(np.exp(z)),
                            bounds=(np.log(low), np.log(high)),
                            method="bounded", options={"xatol": 1e-7})
    assert found.success
    return float(np.exp(found.x))


def peak(c):
    return peak_of(lambda g: chi(c, g))


base = Ceramic()
mu, nu = base.shear_modulus, base.poisson

# Face energy from a sampled triangular misfit and Fourier elasticity.
plane = 2 / (1 - nu) * quad(lambda p: 1 / (1 + p*p)**2, -np.inf, np.inf)[0]
plane /= 2 * np.pi
screw = quad(lambda p: 1 / (1 + p*p), -np.inf, np.inf)[0] / (2 * np.pi)
samples = 4096
position = np.arange(samples) * 2 / samples
triangle = np.abs(position - 1) - 0.5
amplitude = np.fft.fft(triangle) / samples
wave = np.abs(2 * np.pi * np.fft.fftfreq(samples, d=2 / samples))
shape = 0.5 * np.sum(np.abs(amplitude)**2 * wave)
assert np.isclose(shape * screw, FACE, rtol=1e-4)
assert np.isclose(shape * plane, FACE / (1 - nu), rtol=1e-4)

# Equilibrium widths from direct minimization of the numerical energy.
for g in (0.4 * UM, 3 * UM):
    face_cost = 2 * shape * (plane + screw) * mu * base.strain**2
    found = minimize_scalar(
        lambda z: base.wall_energy / np.exp(z) + face_cost * np.exp(z) / g,
        bounds=(np.log(1e-9), np.log(g)), method="bounded",
        options={"xatol": 1e-8})
    assert np.isclose(np.exp(found.x), width(base, g), rtol=2e-4)

# Stacked-wall kernels from sums over reciprocal-lattice vectors.
order = np.arange(1, 200001)
for q in (0.3, 2.0, 8.0):
    p = 2 * np.pi * order
    charge_sum = q*q * (1 / q**2 + 2 * np.sum(1 / (q*q + p*p)))
    slip_sum = 4 * np.sum(q*q * p*p / (q*q + p*p)**2)
    assert np.isclose(charge_sum, charge_kernel(q, 1.0), rtol=1e-4)
    assert np.isclose(slip_sum, slip_kernel(q, 1.0), rtol=1e-4)

# Constrained displacement of a pinned wall solved in real space.
size, g_test = 512, 0.7 * UM
w_test = width(base, g_test)
q_grid = np.abs(2 * np.pi * np.fft.fftfreq(size, d=g_test / size))
stiff = np.full(size, base.k)
stiff[1:] = wall_stiffness(base, q_grid[1:], w_test)
matrix = circulant(np.fft.ifft(stiff / base.k).real)
distance = np.arange(size) * g_test / size
distance = np.minimum(distance, g_test - distance)
strip = np.exp(-distance**2 / (2 * base.wall_thickness**2))
strip /= strip.sum()
system = np.zeros((size + 1, size + 1))
system[:size, :size] = matrix
system[:size, size] = strip
system[size, :size] = strip
load = np.append(np.ones(size), 0.0)
mean_move = np.linalg.solve(system, load)[:size].mean()
predicted_move = base.k / (base.k + pinning(base, g_test))
assert np.isclose(mean_move, predicted_move, rtol=1e-6)

# Full clamping of a spherical grain from a directional elastic average.
nodes, weights = np.polynomial.legendre.leggauss(20)
angles = 2 * np.pi * np.arange(40) / 40
eigenstrain = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]], float)
clamp_average = 0.0
for z, weight in zip(nodes, weights):
    for angle in angles:
        r = np.sqrt(1 - z*z)
        m = np.array([r * np.cos(angle), r * np.sin(angle), z])
        projector = np.eye(3) - np.outer(m, m)
        inplane = projector @ eigenstrain @ projector
        cost = np.sum(inplane**2) + nu / (1 - nu) * np.trace(inplane)**2
        clamp_average += weight * cost / 80
assert np.isclose(clamp_average, clamp_factor(nu), rtol=1e-10)

# Self-consistent average from zero mean dipole of spherical grains.
for response in (500.0, 6000.0, 30000.0):
    along, across = base.eps_i + response, base.eps_i
    root = brentq(lambda e: (along-e)/(along+2*e)
                  + 2*(across-e)/(across+2*e), across, along)
    assert np.isclose(root, average(across, response), rtol=1e-10)

# Peak condition, uniqueness on the examined range, and fixed-width control.
best = peak(base)
step = 1e-3
slope = -(np.log(pinning(base, best * np.exp(step)))
          - np.log(pinning(base, best * np.exp(-step)))) / (2 * step)
ratio = pinning(base, best) / base.k
assert np.isclose(ratio, 1 / (2 * slope - 1), rtol=5e-3)
sizes = np.geomspace(0.05 * UM, 20 * UM, 100)
changes = np.diff([chi(base, g) for g in sizes])
assert changes[0] > 0 and changes[-1] < 0
assert np.count_nonzero(np.diff(np.sign(changes))) == 1
fixed = [chi(base, g, width(base, best)) for g in sizes]
assert np.all(np.diff(fixed) > 0)
assert 0.3 * UM < best < 3 * UM

# If walls vanish only for lack of room, the peak is much smaller.
w0 = width_length(base)
count_peak = peak_of(lambda g: (1 - width(base, g) / g) / width(base, g),
                     1.01 * w0, 100 * w0)
assert np.isclose(count_peak, 4 * w0, rtol=1e-4)
assert count_peak < best / 5

# Clamping flattens the response without moving its maximum.
partly = replace(base, clamp=0.1)
fully = replace(base, clamp=1.0)
assert np.isclose(peak(partly), best, rtol=1e-3)
assert np.isclose(peak(fully), best, rtol=1e-3)

# Effects outside the basic model, sized for the same ceramic.
sides = replace(base, side_pins=True)
tension = replace(base, charge=0.0, misfit=0.0)
warm = replace(base, polarization=0.9 * base.polarization,
               strain=0.81 * base.strain)
spread = 0.4
hermite_x, hermite_w = np.polynomial.hermite.hermgauss(15)


def spread_chi(g):
    values = [chi(base, g * np.exp(np.sqrt(2) * spread * x)) for x in hermite_x]
    return np.dot(hermite_w, values) / np.sqrt(np.pi)


layer, layer_eps = 1e-9, 100.0


def layered(g):
    return 1 / (1 / permittivity(base, g) + layer / (g * layer_eps))


spread_peak, layer_peak = peak_of(spread_chi), peak_of(layered)
field = 1e6
move = jump(base) * field / (base.k + pinning(base, best))

print(f"Spontaneous polarization: {base.polarization*100:.1f} uC/cm2")
print(f"Polarization jump: {jump(base)*100:.2f} uC/cm2")
print(f"Tetragonal strain: {base.strain*100:.2f} %")
print(f"Shear modulus: {mu/1e9:.1f} GPa; Poisson ratio: {nu:.2f}")
print(f"Wall energy: {base.wall_energy*1e3:.1f} mJ/m2")
print(f"Wall thickness: {base.wall_thickness*1e9:.1f} nm")
print(f"Bulk wall stiffness k: {base.k:.2e} N/m3")
print(f"Intrinsic relative permittivity: {base.eps_i:.0f}")
print(f"Face-energy coefficient C: {FACE:.5f}")
print(f"Domain length w0: {w0*1e9:.2f} nm")
print(f"Peak grain size: {best/UM:.3f} um = {best*1e9:.0f} nm")
print(f"Domain width at peak: {width(base,best)*1e9:.1f} nm")
print(f"Domains across grain at peak: {best/width(base,best):.2f}")
print(f"Pinning stiffness at peak: {pinning(base,best):.3e} N/m3")
print(f"Pinning exponent p at peak: {slope:.3f}")
print(f"kappa/k at peak: {ratio:.3f}; from exponent: {1/(2*slope-1):.3f}")
print(f"Wall response kept at peak: {100/(1+ratio):.1f} %")
print(f"Wall susceptibility at peak: {chi(base,best):.0f}")
print(f"Relative permittivity at peak: {permittivity(base,best):.0f}")
print("g (um), w (nm), kappa/k, response kept (%), chi, permittivity:")
for g in np.array([0.1, 0.3, 1.0, 3.0, 10.0]) * UM:
    r = pinning(base, g) / base.k
    print(f"{g/UM:.1f}, {width(base,g)*1e9:.1f}, {r:.3f}, "
          f"{100/(1+r):.1f}, {chi(base,g):.0f}, {permittivity(base,g):.0f}")
print(f"Pinned wall, real-space mean/free displacement: {mean_move:.6f}")
print(f"Pinned wall, formula mean/free displacement: {predicted_move:.6f}")
print(f"Peak if walls only run out of room: {count_peak*1e9:.1f} nm")
print(f"Peak with wall tension alone: {peak(tension)/UM:.3f} um")
for factor in (0.5, 2.0):
    changed = replace(base, k=factor * base.k)
    top = peak(changed)
    print(f"k = {changed.k:.1e} N/m3: peak {top/UM:.3f} um, "
          f"permittivity {permittivity(changed,top):.0f}")
side_peak = peak(sides)
print(f"Side edges pinned, added-stiffness estimate: {side_peak/UM:.3f} um, "
      f"permittivity {permittivity(sides,side_peak):.0f}")
print(f"10% shear clamping: chi {chi(partly,best):.0f}, "
      f"permittivity {permittivity(partly,best):.0f}")
print(f"Full shear clamping: chi {chi(fully,best):.0f}, "
      f"permittivity {permittivity(fully,best):.0f}")
print(f"Log grain-size spread {spread:.1f}: median at peak {spread_peak/UM:.3f} um")
print(f"Boundary layer: {layer*1e9:.1f} nm, relative permittivity {layer_eps:.0f}")
print(f"With boundary layer: peak {layer_peak/UM:.3f} um, "
      f"permittivity {layered(layer_peak):.0f}")
print(f"Warm trial: polarization {warm.polarization*100:.1f} uC/cm2, "
      f"strain {warm.strain*100:.2f} %, peak {peak(warm)/UM:.3f} um")
print(f"Drive {field/1e8:.3f} MV/cm: linearly extrapolated wall shift {move*1e9:.2f} nm, "
      f"{100*move/width(base,best):.1f} % of domain width")
print("OK")
```

Output:

```
Spontaneous polarization: 26.0 uC/cm2
Polarization jump: 36.77 uC/cm2
Tetragonal strain: 1.00 %
Shear modulus: 45.0 GPa; Poisson ratio: 0.30
Wall energy: 10.0 mJ/m2
Wall thickness: 5.0 nm
Bulk wall stiffness k: 2.00e+13 N/m3
Intrinsic relative permittivity: 2000
Face-energy coefficient C: 0.06784
Domain length w0: 6.74 nm
Peak grain size: 0.932 um = 932 nm
Domain width at peak: 79.3 nm
Domains across grain at peak: 11.76
Pinning stiffness at peak: 1.505e+13 N/m3
Pinning exponent p at peak: 1.164
kappa/k at peak: 0.753; from exponent: 0.753
Wall response kept at peak: 57.1 %
Wall susceptibility at peak: 5495
Relative permittivity at peak: 3283
g (um), w (nm), kappa/k, response kept (%), chi, permittivity:
0.1, 26.0, 15.391, 6.1, 1794, 2511
0.3, 45.0, 3.036, 24.8, 4205, 3041
1.0, 82.1, 0.693, 59.1, 5490, 3282
3.0, 142.2, 0.203, 83.2, 4464, 3091
10.0, 259.7, 0.056, 94.7, 2783, 2744
Pinned wall, real-space mean/free displacement: 0.486793
Pinned wall, formula mean/free displacement: 0.486793
Peak if walls only run out of room: 27.0 nm
Peak with wall tension alone: 0.168 um
k = 1.0e+13 N/m3: peak 1.592 um, permittivity 3745
k = 4.0e+13 N/m3: peak 0.564 um, permittivity 2918
Side edges pinned, added-stiffness estimate: 1.593 um, permittivity 3033
10% shear clamping: chi 4103, permittivity 3021
Full shear clamping: chi 1251, permittivity 2371
Log grain-size spread 0.4: median at peak 0.961 um
Boundary layer: 1.0 nm, relative permittivity 100
With boundary layer: peak 1.208 um, permittivity 3185
Warm trial: polarization 23.4 uC/cm2, strain 0.81 %, peak 0.743 um
Drive 0.010 MV/cm: linearly extrapolated wall shift 10.49 nm, 13.2 % of domain width
OK
```
